# Stress-free oxidation of cylindrical silicon walls

A long silicon cylinder oxidizes from its side wall. On a **convex** wall (a pillar) the silicon lies inside the oxide, and on a **concave** wall (a round hole) it lies outside. These conventions and premises hold throughout:

- $a$ is the radius of the Si/oxide interface and $b$ the radius of the free oxide surface. Thus $b>a$ on the pillar and $b<a$ in the hole. The oxide thickness is $x=|b-a|$.
- $\sigma=+1$ denotes the convex wall and $\sigma=-1$ the concave wall, so $\sigma\ln(b/a)=|\ln(b/a)|$.
- $C$ is the oxidant concentration in the oxide, and $C^*$ is its value in equilibrium with the gas.
- $D$ is the oxidant diffusivity, $k$ the first-order rate constant at the interface, and $h$ the gas-transfer coefficient referred to concentrations in the oxide.
- The oxide is stress-free: $D$, $k$, $h$ and $C^*$ are the same constants on curved and plane walls. They do not vary around the wall.
- The concentration profile is steady at each instant, and transport by motion of the oxide is left out. End faces are left out too.

## Problem 1. Profile in the oxide shell

**Find the concentration profile in terms of its interface value $C_i=C(a)$.**

**Solution.** Without sources inside the oxide, the oxidant current per unit cylinder length is the same through each radius. Hence $r\,dC/dr$ is constant, and $C$ is linear in $\ln r$.

The flux into the interface, per unit interface area, is $\sigma D\,C'(a)$. The reaction consumes $kC_i$, so

$$\sigma D\,C'(a)=kC_i .$$

This fixes the slope, and the profile is

$$C(r)=C_i\left[1+\sigma\frac{ka}{D}\ln\frac{r}{a}\right].$$

At the free surface it gives

$$C(b)=C_i\left[1+\frac{ka}{D}\left|\ln\frac{b}{a}\right|\right].$$

## Problem 2. Interface concentration

**Eliminate $C(b)$ with the gas-transfer condition.**

**Solution.** The interface consumes a current $2\pi a\,kC_i$ per unit length. The same current enters through the free surface, whose circumference is $2\pi b$. The flux there is therefore $kC_i\,a/b$, and gas transfer requires

$$h\,[C^*-C(b)]=kC_i\frac{a}{b}.$$

Inserting $C(b)$ from Problem 1 gives

$$\boxed{C_i=\frac{C^*}{1+\dfrac{ka}{hb}+\dfrac{ka}{D}\left|\ln\dfrac{b}{a}\right|}}$$

Two lengths shorten the later algebra: $\ell_k=D/k$ and $\ell_h=D/h$. With them

$$\frac{C_i}{C^*}=\frac{\ell_k}{R},\qquad R=\ell_k+\ell_h\frac{a}{b}+a\left|\ln\frac{b}{a}\right| .$$

The three terms of $R$ stand for reaction, gas transfer and diffusion.

## Problem 3. Supply compared with a plane

**Compare $C_i$ with its value on a plane wall that carries oxide of the same thickness $x$.**

**Solution.** Let $a\to\infty$ at fixed $x$. Then $a/b\to1$ and $a|\ln(b/a)|\to x$, so the plane has

$$R_p=\ell_k+\ell_h+x .$$

For finite radius, write the logarithm as an integral.

*Convex wall.* Between $a$ and $b$ one has $1/r<1/a$, hence

$$a\ln\frac{b}{a}=a\int_a^b\frac{dr}{r}<b-a=x .$$

Also $a/b<1$. Both curved terms are smaller than their plane counterparts, so $R<R_p$ and $C_i$ is higher than on the plane.

*Concave wall.* Between $b$ and $a$ one has $1/r>1/a$, hence

$$a\ln\frac{a}{b}=a\int_b^a\frac{dr}{r}>a-b=x .$$

Now $a/b>1$, so $R>R_p$ and $C_i$ is lower than on the plane.

Geometry alone thus raises the supply per unit interface area on a convex wall and lowers it on a concave wall. This statement concerns silicon consumption. Problem 6 shows that oxide thickness needs a second factor.

## Problem 4. Volume balance

**The oxide occupies $\beta>1$ times the volume of the silicon it replaces. The wall starts bare at radius $a_0$, and the expansion is taken up wholly in the cross-section. Find $b$ as a function of $a$.**

**Solution.** On the pillar the consumed silicon area is $\pi(a_0^2-a^2)$ and the oxide area is $\pi(b^2-a^2)$. In the hole both differences change sign. Both cases therefore obey

$$b^2-a^2=\beta\,(a_0^2-a^2),\qquad b^2=\beta a_0^2-(\beta-1)a^2 .$$

On the pillar $a$ falls and $b$ rises. In the hole $a$ rises and $b$ falls, until the hole closes at $b=0$, where $a=a_0\sqrt{\beta/(\beta-1)}$.

Differentiation gives a relation used twice below:

$$b\,db=-(\beta-1)\,a\,da .$$

## Problem 5. Time law

**Find the time needed to move the interface from $a_0$ to $a$.**

**Solution.** Let $N$ be the number of oxidant molecules bound per unit volume of oxide. A unit volume of silicon then takes up $\beta N$ molecules, and the interface advances into the silicon at speed

$$v=\left|\frac{da}{dt}\right|=\frac{kC_i}{\beta N}=\frac{B}{2\beta R},\qquad B=\frac{2DC^*}{N}.$$

Here $kC_i=DC^*/R$ was used. Separating variables, $Bt/(2\beta)$ is the integral of $R$ over the distance the interface has moved. Its three parts are:

1. **Reaction:** the constant $\ell_k$ gives $\ell_k|a_0-a|$.
2. **Gas transfer:** since $(a/b)\,da=-db/(\beta-1)$, this part gives $\ell_h|b-a_0|/(\beta-1)$.
3. **Diffusion:** consider
$$\Phi(a)=\frac12\left[\frac{b^2}{\beta-1}\ln\frac{b}{a_0}+a^2\ln\frac{a}{a_0}\right].$$
Differentiating with $b\,db=-(\beta-1)a\,da$, the terms without logarithms cancel and
$$\frac{d\Phi}{da}=-a\ln\frac{b}{a}.$$
Because $\Phi(a_0)=0$, the diffusion integral equals $\Phi(a)$ on both walls.

The sum is

$$\boxed{\frac{Bt}{2\beta}=\ell_k|a_0-a|+\frac{\ell_h|b-a_0|}{\beta-1}+\frac12\left[\frac{b^2}{\beta-1}\ln\frac{b}{a_0}+a^2\ln\frac{a}{a_0}\right]}$$

It applies to the pillar while $a>0$ and to the hole while $b>0$.

For the plane, the oxide thickens at $dx/dt=\beta v=B/(2R_p)$. Integration from a bare surface gives the Deal–Grove law

$$x^2+2(\ell_k+\ell_h)x=Bt .$$

Its linear coefficient is the usual $A=2(\ell_k+\ell_h)$.

## Problem 6. Does more supply mean thicker oxide?

**Find the thickening rate on a curved wall, and compare it with a plane of equal thickness when $x\ll a$.**

**Solution.** The two oxide surfaces move in opposite directions. The interface moves at $v$, and by Problem 4 the free surface moves at $(\beta-1)(a/b)v$. Therefore

$$\frac{dx}{dt}=v\left[1+(\beta-1)\frac{a}{b}\right].$$

On the plane the bracket is $\beta$. It is smaller on the pillar, where new oxide spreads over a larger circumference, and larger in the hole, where it is crowded into a smaller one. The rate relative to the plane is

$$G=\frac{R_p}{R}\cdot\frac{1+(\beta-1)a/b}{\beta}.$$

The first factor is the supply ratio and the second the spreading factor. They pull in opposite directions.

Set $q=(b-a)/a$, which is positive on the pillar and negative in the hole. At fixed $x$,

$$R=\ell_k+\frac{\ell_h}{1+q}+x\,\frac{\ln(1+q)}{q}=R_p-q\left(\ell_h+\frac{x}{2}\right)+O(q^2).$$

The spreading factor is $1-q(\beta-1)/\beta+O(q^2)$. Hence

$$G=1+q\left[\frac{\ell_h+x/2}{\ell_k+\ell_h+x}-\frac{\beta-1}{\beta}\right]+O(q^2).$$

If $\ell_h\le\ell_k$, the first fraction is at most $1/2$. If also $\beta>2$, the second exceeds $1/2$. The bracket is then negative: to first order in $q$, oxide thickens more slowly on the convex wall and faster on the concave wall, although the supply is ordered the other way.

## Problem 7. A silicon pillar in steam

**A pillar of initial diameter 1000 nm is oxidized in steam at 1100 °C for 1200 s. Find the remaining core and the oxide thickness. Compare them with a plane wall and with a hole of the same initial diameter. Then find the time that leaves a core of diameter 400 nm.**

**Solution.** The initial radius is $a_0=$ 500 nm. The model uses these assumed parameters for the steam process:

- $B=$ 140 nm²/s
- $\ell_k=$ 50 nm
- $\ell_h=$ 1 nm
- $\beta=$ 2.27

The left side of the time law is $Bt/(2\beta)=$ 3.70 × 10⁴ nm². For each curved wall, insert $b^2=\beta a_0^2-(\beta-1)a^2$ and solve the time law for $a$ numerically. The plane follows from its quadratic:

$$x=-(\ell_k+\ell_h)+\sqrt{(\ell_k+\ell_h)^2+Bt}.$$

The silicon depth consumed is $|a_0-a|$ on the curved walls and $x/\beta$ on the plane.

| Quantity after oxidation | Pillar | Plane | Hole |
|---|---|---|---|
| Interface radius $a$ (nm) | 311 | – | 632 |
| Free-surface radius $b$ (nm) | 667 | – | 244 |
| Silicon depth consumed (nm) | 189 | 159 | 132 |
| Oxide thickness $x$ (nm) | 356 | 362 | 388 |
| $C_i/C^*$ | 0.174 | 0.121 | 0.0763 |
| $C_i/C^*$ on a plane with the same $x$ | 0.123 | 0.121 | 0.114 |

The remaining pillar core has a diameter of 622 nm.

**Reading the supply.** At equal thickness, the pillar interface receives 1.41 times the plane concentration, and the hole interface 0.671 times. These are the two signs proved in Problem 3. In this model the pillar also loses more silicon depth than the plane in the given time, and the hole loses less.

**Reading the thickness.** The order of the oxide thicknesses is reversed: the pillar has the thinnest oxide and the hole the thickest. At the end of the step the pillar's spreading factor is 0.702. Multiplied by its supply ratio, it gives $G=$ 0.992, which is below 1. For the hole $G=$ 1.27, which is above 1.

**Time for a target core.** No root search is needed when $a$ is prescribed. Set $a=$ 200 nm, compute $b=$ 719 nm from the volume balance, and insert both into the time law. The result is

$$t=\frac{2\beta}{B}\left\{\ell_k(a_0-a)+\frac{\ell_h(b-a_0)}{\beta-1}+\Phi(a)\right\},$$

which gives 2290 s. A plane wall would need 3810 s to lose the same silicon depth. Using the plane law to time this pillar would therefore leave a core smaller than the target, or none.